# Multi-Element Pourbaix Diagrams by Half-Space Intersection, with Decomposition Energies

An oxide electrode ABO₃ is placed in water at a chosen pH and held at a chosen potential. It may survive, it may lose A to the solution and keep a skin of BO₂, or both metals may dissolve. A Pourbaix diagram shows which outcome has the lowest free energy. With two metals the competitors are mixtures of phases, and the energies come from two sources: electronic-structure calculations for solids and measurements for dissolved ions. The sources must be reconciled before their energies are compared.

A and B are fictitious here. All their energies, "computed" and "measured" alike, are round model inputs.

## One leaching reaction by hand

Free energies of formation $G$ are in eV per formula unit, with the elemental metals, H₂ and O₂ at zero. Water is given the model value $G_w=-2.4$ eV, which plays the part of the measured one; the real value is about $-2.46$ eV, which puts the oxygen line at 1.23 V at pH 0 instead of the 1.2 V used here. Potentials $E$ are in volts against the standard hydrogen electrode. The temperature is 298.15 K, so $C=kT\ln 10=0.05916$ eV. Each ion has activity $a=10^{-6}$, which adds $C\log_{10}a=-0.355$ eV to its energy.

Consider

$$\mathrm{ABO_3+2H^+\to A^{2+}+BO_2+H_2O}.$$

The computed solids have $G(\mathrm{ABO_3})=-8.1$ and $G(\mathrm{BO_2})=-3.9$. The measured ion has $G(\mathrm{A^{2+}})=-2.0$. Before combining them, we examine a simpler reaction for which both kinds of data exist:

$$\mathrm{AO+2H^+\to A^{2+}+H_2O}.$$

The measured energy of AO is $-3.6$, so the measured reaction energy at unit activity is $-2.0-2.4+3.6=-0.8$ eV. The computed energy of AO is $-3.8$. Mixing it with the measured ion gives $-2.0-2.4+3.8=-0.6$ eV, which is wrong by 0.2 eV.

Persson's scheme moves the ion by the error of the reference solid:

$$G(\mathrm{A^{2+}})=-2.0+[-3.8-(-3.6)]=-2.2\ \text{eV}.$$

The dissolution energy of AO is then $-2.2-2.4+3.8=-0.8$ eV, as measured. The corrected ion is not a better absolute energy. It is an energy on the same scale as the computed oxides.

A proton has chemical potential $-C\,\mathrm{pH}$. The two protons consumed therefore contribute $+2C\,\mathrm{pH}$ to the energy of the leaching reaction:

$$\Delta G=(-2.2-0.355)-3.9-2.4+8.1+2C\,\mathrm{pH}=-0.755+2C\,\mathrm{pH}.$$

This vanishes at $\mathrm{pH}=0.755/0.1183=6.38$, and the reaction is favourable below that value. At some potentials other products are more stable still, as the full diagram will show. The uncorrected ion would give $-0.555+2C\,\mathrm{pH}$ and a limit of 4.69.

The activity can be kept general. Without its term the constant is $-0.4$ eV, so

$$\mathrm{pH_{leach}}=\frac{0.4}{2C}-\tfrac12\log_{10}a=3.38-\tfrac12\log_{10}a .$$

At unit activity the limit would be 3.38. Each tenfold dilution raises it by half a unit, because a dilute solution favours dissolution.

## One plane for each species

Writing a separate reaction for every pair of competitors soon becomes unmanageable. It is simpler to form every species from the same starting materials. Let a species contain $N_M$ atoms of each metal M, $N_O$ oxygens and $N_H$ hydrogens, and carry charge $q$. Its formation reaction is

$$\sum_M N_M\,\mathrm{M}+N_O\,\mathrm{H_2O}\to \text{species}+p\,\mathrm{H^+}+n\,\mathrm{e^-}.$$

Oxygen is balanced as written. Hydrogen requires $2N_O=N_H+p$, and charge requires $0=q+p-n$. Hence

$$p=2N_O-N_H,\qquad n=p+q .$$

On the hydrogen scale, $\tfrac12\mathrm{H_2}=\mathrm{H^++e^-}$ is balanced at pH 0 and $E=0$. With the proton at zero there, $\mu(\mathrm{H^+})=-C\,\mathrm{pH}$ and, numerically in eV, $\mu(\mathrm{e^-})=-E$. The reaction energy is products minus reactants, with the metals contributing zero:

$$\Phi=G+C\log_{10}a-N_OG_w-pC\,\mathrm{pH}-nE .$$

The activity term applies to dissolved species only; water and pure solids have unit activity. At fixed $a$, $\Phi$ is a plane over the $(\mathrm{pH},E)$ map. Two mixtures with the same metal content start from the same metals, so the lower total $\Phi$ wins.

The reference solid for B is B₂O₃, computed at $-6.8$ and measured at $-7.4$. It contains two B atoms, so ions of B move by $(-6.8+7.4)/2=+0.3$ eV per B atom. This takes BO₄⁻ from $-4.6$ to $-4.3$. The main planes are

- ABO₃: $-8.1+7.2=-0.9$, so $\Phi=-0.9-6C\,\mathrm{pH}-6E$.
- A²⁺: $\Phi=-2.555-2E$.
- AO: $-3.8+2.4=-1.4$, so $\Phi=-1.4-2C\,\mathrm{pH}-2E$.
- BO₂: $-3.9+4.8=0.9$, so $\Phi=0.9-4C\,\mathrm{pH}-4E$.
- ½B₂O₃: $(-6.8+7.2)/2=0.2$, so $\Phi=0.2-3C\,\mathrm{pH}-3E$.
- BO₄⁻: $-4.3-0.355+9.6=4.945$, so $\Phi=4.945-8C\,\mathrm{pH}-7E$.

Subtracting the ABO₃ plane from that of a rival mixture gives a possible boundary of ABO₃. Its domain has six boundaries inside the map. Two of them, with AO + BO₄⁻ and AO₂ + BO₄⁻, form the upper edge at higher pH. The other four are:

- A²⁺ + BO₂: $-0.755+2C\,\mathrm{pH}=0$, the vertical leaching line.
- A²⁺ + ½B₂O₃: $-1.455+3C\,\mathrm{pH}+E=0$.
- AO + ½B₂O₃: $-0.3+C\,\mathrm{pH}+E=0$.
- A²⁺ + BO₄⁻: $3.29-2C\,\mathrm{pH}-3E=0$.

The mixture AO + BO₂ lies $0.4$ eV above ABO₃ everywhere, since that reaction exchanges neither protons nor electrons. The first two lines meet at pH 6.381, where $E=1.455-3C\,\mathrm{pH}=0.323$ V. The first and fourth meet at $E=(3.29-0.755)/3=0.845$ V. These are two corners of the ABO₃ domain.

## Any number of metals

Fix the metal fractions $x_M$ with $\sum_Mx_M=1$. At each point of the map, equilibrium is the linear program

$$\Phi_{\min}=\min_{\lambda\ge0}\sum_j\lambda_j\Phi_j,\qquad \sum_j\lambda_jN_{jM}=x_M .$$

With $m$ metals, some optimal mixture has at most $m$ phases. To see this, suppose more than $m$ weights are positive. Their $m$-component metal vectors are linearly dependent, so there are numbers $v_j$, not all zero, with $\sum_jv_jN_{jM}=0$. Replacing $\lambda_j$ by $\lambda_j+tv_j$ preserves the composition and changes the energy linearly in $t$. Choose the sign of $t$ that does not raise the energy. Because the $N_{jM}$ are non-negative and each phase contains metal, the $v_j$ have both signs, so some weight falls to zero as $|t|$ grows. Stop there and repeat until at most $m$ phases remain, or fewer if their metal vectors are still dependent.

The candidates can therefore be listed once for the whole map:

1. Take every set of $m$ species with linearly independent metal vectors.
2. Solve for the weights, and reject the set if any weight is negative.
3. Remove phases of zero weight and merge duplicates.
4. Add the planes with these weights, giving $\Phi_k=c_{0k}+c_{1k}\,\mathrm{pH}+c_{2k}E$ per metal atom.

The full example has nine solids and four ions. At A:B = 1:1 there are 33 candidates. Four species contain A alone and seven contain B alone, giving 28 pairs. ABO₃ by itself adds one, and AB₂O₄ with each of the four A species adds four. AB₂O₄ with a B species cannot give the ratio 1:1.

## The half-space intersection

The stable mixture is the lowest plane. Introduce a height $z$ and require, for every candidate,

$$z-c_{1k}\,\mathrm{pH}-c_{2k}E-c_{0k}\le0 .$$

Each inequality is a half-space, and their intersection is the region below all planes. Its upper surface is $\Phi_{\min}$. The part lying on plane $k$ projects onto the points where $\Phi_k\le\Phi_j$ for all $j$. Each of these conditions is a half-plane, so the domain is a convex polygon.

The edges of the map and a floor in $z$ make the region finite. The algorithm also needs a point strictly inside. A minimum of linear functions is concave, so over a rectangle $\Phi_{\min}$ takes its lowest value at a corner. Put the floor 1 eV below that value. The point at the centre of the map, 0.5 eV above the floor, is then below every plane.

The interior point turns the task into a convex-hull problem. Measure positions $\mathbf y$ from it, so that every half-space reads $\mathbf a_k\cdot\mathbf y\le b_k$ with $b_k>0$. Assign to it the dual point $\mathbf u_k=\mathbf a_k/b_k$. At a corner $\mathbf y^*$ of the intersection, the active constraints satisfy $\mathbf u_k\cdot\mathbf y^*=1$ and all others satisfy $\mathbf u_k\cdot\mathbf y^*\le1$. The plane $\mathbf u\cdot\mathbf y^*=1$ thus carries a facet of the hull of the dual points. One hull calculation yields all corners. For each candidate, collect the corners on its plane, order them by angle, and discard polygons of zero area.

Of the 33 candidates, 14 have domains on the map from pH 0 to 14 and from $-1.6$ to $2.0$ V. ABO₃ occupies 13 % of this area. As a test, the energies were compared at random points with a direct minimization that conserves every element and charge and treats water, protons and electrons as explicit species. The largest difference was at rounding level. The polygons were also tested to fill the map.

The oxygen line is $E=1.2-C\,\mathrm{pH}$. At all four upper corners of the ABO₃ domain the potential exceeds this line, at pH 14 by only about 6 mV. The upper edge consists of straight segments between these corners, so it stays above the oxygen line. From pH 6.38 to the edge of the map at pH 14, ABO₃ in this model therefore survives up to the potential at which water is oxidized.

## What ion referencing can and cannot cancel

In general, the corrected ion energy is

$$G_{\rm ion}^{\rm corr}=G_{\rm ion}^{\rm meas}+\sum_MN_M\,\frac{G_{{\rm ref},M}^{\rm calc}-G_{{\rm ref},M}^{\rm meas}}{N_{M,{\rm ref}}},$$

where each reference solid contains a single metal M, with $N_{M,\rm ref}$ atoms per formula. The water energy must be the measured one on the same scale.

Suppose every computed oxide has error $\sum_MN_M\delta_M$. The correction gives each ion the same form of shift. A mixture then shifts by $\sum_j\lambda_j\sum_MN_{jM}\delta_M=\sum_Mx_M\delta_M$, the same for all mixtures of oxides and ions. No boundary between such mixtures moves.

Other errors need not cancel. Those in the measured ion energies remain, for example, and so may the following three.

**Elemental metals.** Their formation energy is zero by convention and does not carry $\delta_M$. The limit between A and A²⁺ follows from $0=-2.555-2E$, so $E=-1.277$ V. The measured ion gives $-1.177$ V. The shift is $\delta_A/2=-0.1$ V: correct oxide dissolution has been bought with an error in the metal potential.

**Errors specific to one solid.** If ABO₃ alone is raised by $\varepsilon$, its leaching constant becomes $-0.755-\varepsilon$ and the limit rises by $\varepsilon/(2C)$. An error of 0.05 eV moves it from pH 6.38 to 6.80.

**Errors that follow oxygen content.** An error $\eta$ per oxygen atom gives B₂O₃ an error of $1.5\eta$ per B and BO₂ one of $2\eta$. Referencing to B₂O₃ leaves $0.5\eta$ in BO₂. No single shift per B atom can correct both oxides. A constant shift per oxygen atom, applied through the O₂ reference energy used for the computed oxides, can.

## Decomposition energy of a metastable phase

A phase outside its domain may still persist if its driving force for decomposition is small. For a phase $s$ with $N_s$ metal atoms per formula and metal fractions $x_s$, this driving force is

$$\Delta G_{\rm pbx}=\frac{\Phi_s}{N_s}-\Phi_{\min}(x_s).$$

It cannot be negative, since pure $s$ is one of the mixtures allowed at $x_s$. It is a plane minus a concave function, and so it is convex over the map.

Its slopes count exchanged particles. The $E$ slope of $\Phi_s/N_s$ is $-n_s/N_s$, and that of the envelope is $-\bar n$, with $\bar n$ the electron number of the products per metal atom. The difference, $\bar n-n_s/N_s$, is the number of electrons released by decomposition per metal atom. By the same argument, the pH slope is $C$ times the number of protons released.

For ABO₃ at pH 4 and 0.8 V, the products are A²⁺ and BO₂:

$$\Delta G_{\rm pbx}=\frac{0.755-2C\times4}{2}=0.141\ \text{eV per metal atom}.$$

No electrons are exchanged, so changing the potential does not help while these remain the products.

The solid AB₂O₄, with $G=-10.5$ eV, has $\Phi=-0.9-8C\,\mathrm{pH}-8E$. Three conditions give different behaviour:

- At pH 2 and 0.3 V it dissolves to A²⁺ + 2B²⁺. With $G(\mathrm{B^{2+}})=-0.7$ after correction, the products have $\Phi=-4.665-6E$. Thus $\Delta G_{\rm pbx}=(3.765-8C\times2-2\times0.3)/3=0.739$ eV. Two electrons are consumed per formula, so a higher potential reduces the driving force while these remain the products.
- At pH 3 and 0.9 V it gives A²⁺ + 2BO₂, with $\Phi=-0.755-8C\,\mathrm{pH}-10E$. Thus $\Delta G_{\rm pbx}=(-0.145+2\times0.9)/3=0.552$ eV. Two electrons are released, so a higher potential increases it.
- At pH 12 and $-0.46$ V it gives AO + B₂O₃, without exchange. Thus $\Delta G_{\rm pbx}=(-10.5+3.8+6.8)/3=0.033$ eV.

The metal ratio in $\Phi_{\min}$ must be that of the phase. At the last point, subtracting the envelope of the 1:1 diagram would give 0.258 eV. That number compares different amounts of A and B and is not the energy of any decomposition reaction.

## When the ordinary convex hull may be used

The number of candidates grows quickly with the number of metals, so it is tempting to discard solids that are unstable in the absence of an electrolyte. Let $s$ lie $E_{\rm hull}$ per formula above its best decomposition into solids $j$ and amounts $\nu$ of O₂, H₂ and water. Both sides contain the same atoms, so subtracting the reservoir terms gives

$$\Phi_s=E_{\rm hull}+\sum_j\lambda_j\Phi_j+\nu_{\mathrm{O_2}}\Phi_{\mathrm{O_2}}+\nu_{\mathrm{H_2}}\Phi_{\mathrm{H_2}} .$$

Water drops out: it has $p=n=0$ and $\Phi=G_w-G_w=0$. For O₂, $p=n=4$, and for H₂, $p=n=-2$, so

$$\Phi_{\mathrm{O_2}}=4(1.2-C\,\mathrm{pH}-E),\qquad \Phi_{\mathrm{H_2}}=2(E+C\,\mathrm{pH}).$$

Between the hydrogen and oxygen lines both are non-negative. Replacing $s$ by the solids $j$ then lowers the energy by at least $E_{\rm hull}$. Discarding $s$ is safe there, and $\Delta G_{\rm pbx}\ge E_{\rm hull}/N_s$. AB₂O₄ has $E_{\rm hull}=0.1$ eV, and its value at pH 12 reaches this bound.

Above the oxygen line $\Phi_{\mathrm{O_2}}$ is negative, and the argument fails for a solid whose decomposition releases O₂; below the hydrogen line it fails in the same way for one that releases H₂. AB₂O₄ releases neither and may be discarded everywhere, but AO₂ may not. AO₂ lies 0.1 eV above AO + ½O₂, yet

$$\Phi(\mathrm{AO_2})-\Phi(\mathrm{AO})=0.1+2(1.2-C\,\mathrm{pH}-E)$$

is negative once $E+C\,\mathrm{pH}>1.25$ V. AO₂ + BO₄⁻ is the largest domain on the map, at 27 % of its area. Had AO₂ been filtered out, the envelope at pH 13 and 0.731 V would be too high by 0.25 eV per metal atom.

## Reading the result

The diagram is conditional on its list of phases. Adding a missing phase can lower the envelope but never raise it. The domain of each mixture already listed can then only shrink or stay the same, and the decomposition energies of listed phases can only grow or stay the same. A single phase may still appear in new places, as a partner of the added one.

Fixing every ion's activity is also a convention. In a closed cell, dissolution changes the concentrations, and the mass balance of the solution must be solved as well. Finally, $\Delta G_{\rm pbx}$ is a driving force, not a rate: a phase with a large value may persist behind a slow step or a protective film, neither of which this construction describes. The full list of domains, with the corners of the ABO₃ domain, is in the numerical output below.

## Calculated quantities

```
T = 298.15 K, kT ln10 = 0.05916 eV, ion activity = 1e-06
water formation energy = -2.40 eV; O2 line at pH 0 = 1.20 V
computed G (eV): A 0.00, B 0.00, AO -3.80
computed G (eV): AO2 -3.70, BO -2.40, B2O3 -6.80
computed G (eV): BO2 -3.90, ABO3 -8.10, AB2O4 -10.50
measured reference G (eV): AO -3.60, B2O3 -7.40
ion shift per atom (eV): A -0.200, B +0.300
A[2+]: measured -2.00, corrected -2.20 eV
B[2+]: measured -1.00, corrected -0.70 eV
HBO2[-]: measured -4.00, corrected -3.70 eV
BO4[-]: measured -4.60, corrected -4.30 eV
mixtures enumerated = 33, stable domains = 14
stable domains at A:B = 1:1, percent of plotted area:
  AO2 + BO4[-]: 26.69 %
  A[2+] + B[2+]: 16.24 %
  B + A[2+]: 14.48 %
  ABO3: 13.00 %
  A + B: 7.90 %
  BO2 + A[2+]: 6.12 %
  B + AO: 5.83 %
  A[2+] + BO4[-]: 5.12 %
  B2O3 + A[2+]: 1.59 %
  AO + BO: 1.12 %
  AO + HBO2[-]: 0.73 %
  AO + B2O3: 0.72 %
  BO + A[2+]: 0.34 %
  AO + BO4[-]: 0.10 %
ABO3 domain corners (pH; E in V):
  9.761; -0.277
  14.000; -0.528
  14.000; 0.377
  11.749; 0.555
  9.265; 0.731
  6.381; 0.845
  6.381; 0.323
largest envelope deviation from direct LP = 1.8e-15 eV
ABO3 leaching pH: corrected 6.381, uncorrected 4.690
leaching pH with ABO3 raised by 0.05 eV = 6.803
A/A[2+] limit: corrected -1.277, measured -1.177 V
hull energy (eV/formula): AB2O4 0.100, AO2 0.100
ABO3 at pH 4.0, E 0.800 V: 0.1408 eV/metal atom
  to 1 BO2 + 1 A[2+]; H2O +1, H+ -2, e- +0
AB2O4 at pH 2.0, E 0.300 V: 0.7394 eV/metal atom
  to 1 A[2+] + 2 B[2+]; H2O +4, H+ -8, e- -2
AB2O4 at pH 3.0, E 0.900 V: 0.5517 eV/metal atom
  to 2 BO2 + 1 A[2+]; H2O +0, H+ +0, e- +2
AB2O4 at pH 12.0, E -0.460 V: 0.0333 eV/metal atom
  to 1 AO + 1 B2O3; H2O +0, H+ +0, e- +0
last case with wrong 1:1 ratio = 0.2583 eV/metal atom
AO2 onset: E + (kT ln10/e) pH = 1.250 V
filtering error at pH 13, E 0.731 V = 0.2500 eV/metal atom
```
